# Helmholtz Green function iteration: preconditioned gradient step and kinetic-free energy update: a program that tests the result

```python
"""Helmholtz Green function iteration for a bound state of H = T + V:
    psi' = -(T - E)^-1 V psi,   E < 0,
equals the preconditioned gradient step psi - (T - E)^-1 (H - E) psi, and
    E' = E + <psi'|V|psi' - psi> / <psi'|psi'>
is the exact Rayleigh quotient of psi', found without applying T.
T = -(hbar^2/2m) d^2/dx^2; kappa = sqrt(-2 m E)/hbar.
Model: V = -V0 sech^2(x/a), lam(lam+1) = 2 m V0 a^2/hbar^2.
mu: eigenvalues of -(T - E)^-1 V, the error factors per iteration.
Energies in eV, lengths in nm. The Green function is applied by FFT;
the checks use a separate dense sinc-basis matrix for T, and quadrature.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh

hb2m = const.hbar**2 / (2 * const.m_e) / const.e * 1e18   # eV nm^2
V0, a, box = 10.0, 0.2, 6.0
start_width, start_shift = 0.2, 0.1


def make_grid(n):
    spacing = box / n
    return (np.arange(n) - n // 2) * spacing, spacing


def sinc_kinetic(n):
    spacing = box / n
    d = np.arange(n)[:, None] - np.arange(n)[None, :]
    safe = np.where(d == 0, 1, d)
    sign = 1.0 - 2.0 * (np.abs(d) % 2)
    return hb2m / spacing**2 * np.where(d == 0, np.pi**2 / 3,
                                        2 * sign / safe**2)


def well(x):
    return -V0 / np.cosh(x / a)**2


def gaussian(x, centre, width):
    return np.exp(-(x - centre)**2 / (2 * width**2))


N = 256
x, h = make_grid(N)
k = 2 * np.pi * np.fft.fftfreq(N, d=h)
V = well(x)
T = sinc_kinetic(N)
H = T + np.diag(V)


def normalize(f):
    return f / np.sqrt(h * f @ f)


def green(f, E):
    """Apply (T - E)^-1."""
    return np.fft.ifft(np.fft.fft(f) / (hb2m * k**2 - E)).real


def rayleigh(f, ham):
    return (f @ (ham @ f)) / (f @ f)


def iterate(psi, E, pot):
    """One step; returns normalized psi', E', <psi'|psi'>, <psi'|V|psi'-psi>."""
    new = -green(pot * psi, E)
    norm = h * new @ new
    numerator = h * new @ (pot * (new - psi))
    return new / np.sqrt(norm), E + numerator / norm, norm, numerator


# Closed-form data of the model well
strength = V0 * a**2 / hb2m
lam = (-1 + np.sqrt(1 + 4 * strength)) / 2
E_ground = -hb2m * lam**2 / a**2
E_excited = -hb2m * (lam - 1)**2 / a**2
mu_formula = np.array([strength / ((lam + n) * (lam + n + 1))
                       for n in range(5)])
levels = eigh(H, eigvals_only=True)
assert abs(levels[0] - E_ground) < 1e-8
assert abs(levels[1] - E_excited) < 1e-8

psi_start = normalize(gaussian(x, start_shift, start_width))
E_start = rayleigh(psi_start, H)
kappa_start = np.sqrt(-E_start / hb2m)

# One-dimensional kernel: quadrature against the Fourier solution
amp = psi_start.max() / gaussian(x, start_shift, start_width).max()
new_fft = -green(V * psi_start, E_start)
kernel_error = 0.0
for i in (N // 2 - 13, N // 2 + 2, N // 2 + 17):
    def integrand(y, xi=x[i]):
        return (np.exp(-kappa_start * abs(xi - y)) / (2 * hb2m * kappa_start)
                * -well(y) * amp * gaussian(y, start_shift, start_width))
    value = (quad(integrand, -2.5, x[i], epsabs=1e-12, limit=200)[0]
             + quad(integrand, x[i], 2.5, epsabs=1e-12, limit=200)[0])
    kernel_error = max(kernel_error, abs(value - new_fft[i]))
assert kernel_error < 1e-8

# Three-dimensional kernel exp(-kappa r)/(4 pi r) on a Gaussian source
w, R = 0.2, 0.3


def shell_average(s):
    z = R * s / w**2
    ratio = np.sinh(z) / z if z > 1e-8 else 1.0
    return np.exp(-(R**2 + s**2) / (2 * w**2)) * ratio


direct_3d = quad(lambda s: s * np.exp(-kappa_start * s) * shell_average(s),
                 0, 3, epsabs=1e-13, limit=200)[0]
fourier_3d = quad(lambda q: q * np.sin(q * R) * (2 * np.pi * w**2)**1.5
                  * np.exp(-(q * w)**2 / 2) / (q**2 + kappa_start**2),
                  0, 60, epsabs=1e-13, limit=400)[0] / (2 * np.pi**2 * R)
assert abs(direct_3d / fourier_3d - 1) < 1e-7

# Preconditioned gradient step, gradient by finite differences of R[psi]
f = 1.7 * psi_start                     # deliberately not normalized
delta = 1e-4
gradient = np.empty(N)
for i in range(N):
    up, down = f.copy(), f.copy()
    up[i] += delta
    down[i] -= delta
    gradient[i] = (rayleigh(up, H) - rayleigh(down, H)) / (2 * delta * h)
gradient_step = f - 0.5 * (h * f @ f) * green(gradient, E_start)
gradient_error = np.max(np.abs(gradient_step + green(V * f, E_start)))
assert gradient_error < 1e-5

# Energy update against direct Rayleigh quotient, also for an arbitrary E
E_trial = -3.0
update_error = 0.0
for E_used in (E_start, E_trial):
    new, E_new, _, _ = iterate(psi_start, E_used, V)
    update_error = max(update_error, abs(E_new - rayleigh(new, H)))
    if E_used == E_trial:
        E_from_trial = E_new
assert update_error < 1e-8

# Error factors: generalized eigenproblem -V phi = mu (T - E) phi
mu_numeric = eigh(np.diag(-V), T - E_ground * np.eye(N),
                  eigvals_only=True)[::-1]
assert np.max(np.abs(mu_numeric[:5] - mu_formula)) < 1e-6
mu_excited = eigh(np.diag(-V), T - E_excited * np.eye(N),
                  eigvals_only=True)[-1]
assert abs(mu_excited - (lam + 1) / (lam - 1)) < 1e-6

# Monotone decrease for V <= 0, from random starts with negative energy
rng = np.random.default_rng(4)
tested, largest_change = 0, -np.inf
for _ in range(400):
    trial = sum(rng.normal() * gaussian(x, rng.uniform(-0.5, 0.5),
                                        rng.uniform(0.1, 0.3))
                for _ in range(3))
    trial = normalize(trial)
    E_rand = rayleigh(trial, H)
    if E_rand < 0:
        tested += 1
        change = iterate(trial, E_rand, V)[1] - E_rand
        largest_change = max(largest_change, change)
assert tested > 50 and largest_change < 1e-10


def run(psi, E, pot, steps):
    energies = [E]
    for _ in range(steps):
        psi, E, _, _ = iterate(psi, E, pot)
        energies.append(E)
    return psi, np.array(energies)


# Observed convergence rates of the energy error
_, energies = run(psi_start, E_start, V, 40)
errors = energies - E_ground
rate_shifted = errors[15] / errors[14]
assert abs(rate_shifted / mu_formula[1]**2 - 1) < 0.01
assert abs(errors[-1]) < 1e-9
psi_even = normalize(gaussian(x, 0.0, start_width))
_, energies_even = run(psi_even, rayleigh(psi_even, H), V, 10)
errors_even = energies_even - E_ground
rate_even = errors_even[8] / errors_even[7]
assert abs(rate_even / mu_formula[2]**2 - 1) < 0.01

# Grid refinement: spread of H - E0 with and without the preconditioner
spread_plain, spread_pre = [], []
for n in (128, 256):
    xn, _ = make_grid(n)
    Tn = sinc_kinetic(n)
    ev = eigh(Tn + np.diag(well(xn)), eigvals_only=True)
    spread_plain.append((ev[-1] - ev[0]) / (ev[1] - ev[0]))
    pre = eigh(Tn + np.diag(well(xn)) - E_ground * np.eye(n),
               Tn - E_ground * np.eye(n), eigvals_only=True)
    spread_pre.append(pre[-1] / pre[1])
assert abs(spread_plain[1] / spread_plain[0] - 4) < 0.3
assert abs(spread_pre[1] / spread_pre[0] - 1) < 1e-4
plain_rate = (spread_plain[1] - 1) / (spread_plain[1] + 1)

# Repulsive region: the ground state can repel the iteration
barrier, barrier_x = 30.0, 1.0
V_bar = V + barrier / np.cosh((x - barrier_x) / a)**2
H_bar = T + np.diag(V_bar)
vals, vecs = eigh(H_bar)
E_bar = vals[0]
ground_bar = normalize(vecs[:, 0] * np.sign(vecs[:, 0].sum()))
E_inverted = eigh(T - np.diag(V_bar), eigvals_only=True)[0]
mu_min = eigh(np.diag(-V_bar), T - E_bar * np.eye(N), eigvals_only=True)[0]
assert E_inverted < E_bar and mu_min < -1
psi = normalize(ground_bar + 1e-7 * gaussian(x, barrier_x, 0.15))
E = rayleigh(psi, H_bar)
distance = []
for _ in range(9):
    psi, E, _, _ = iterate(psi, E, V_bar)
    distance.append(np.sqrt(h * np.sum((psi - ground_bar)**2)))
growth = distance[8] / distance[7]
assert abs(growth / abs(mu_min) - 1) < 0.02

# Cure: measure energies from c = barrier height, so that V - c <= 0
c = barrier
_, cured = run(psi_start, rayleigh(psi_start, H_bar) - c, V_bar - c, 250)
cured = cured + c
assert np.max(np.diff(cured)) < 1e-10
assert abs(cured[-1] - E_bar) < 1e-8

print(f"hbar^2/2m = {hb2m:.7f} eV nm^2")
print(f"Well depth V0 = {V0:.1f} eV, length a = {a:.1f} nm")
print(f"Box = {box:.1f} nm, points = {N}, spacing = {h:.5f} nm")
print(f"Strength lam(lam+1) = {strength:.5f}, lam = {lam:.5f}")
print(f"Closed-form ground energy = {E_ground:.8f} eV")
print(f"Same in joule = {E_ground * const.e:.6e} J")
print(f"Closed-form first excited energy = {E_excited:.6f} eV")
print(f"Start Gaussian: width {start_width} nm, centre {start_shift} nm")
print(f"Start Rayleigh quotient = {E_start:.8f} eV")
print(f"Start kappa = {kappa_start:.5f} 1/nm")
_, E1, norm1, num1 = iterate(psi_start, E_start, V)
print(f"Step 1 <psi'|psi'> = {norm1:.8f}")
print(f"Step 1 <psi'|V|psi'-psi> = {num1:.8f} eV")
print(f"Step 1 energy change = {num1 / norm1:.8f} eV")
print(f"Step 1 new energy = {E1:.8f} eV")
print("Iteration, energy (eV), energy error (eV):")
for n in (0, 1, 2, 3, 4, 5, 6, 8, 10, 15):
    print(f"  {n:2d}  {energies[n]:.8f}  {errors[n]:.3e}")
print("Error factors mu_0..mu_4 = "
      + ", ".join(f"{m:.5f}" for m in mu_formula))
print(f"Energy-error ratio, displaced start, steps 14-15: {rate_shifted:.5f}")
print(f"mu_1 squared = {mu_formula[1]**2:.5f}")
print(f"Energy-error ratio, centred start, steps 7-8: {rate_even:.5f}")
print(f"mu_2 squared = {mu_formula[2]**2:.5f}")
print(f"Largest mu at first excited state = {mu_excited:.5f}")
print(f"Arbitrary E = {E_trial:.1f} eV gives E' = {E_from_trial:.8f} eV")
print(f"Largest energy-update deviation = {update_error:.1e} eV")
print(f"Largest gradient-step deviation = {gradient_error:.1e} nm^-1/2")
print(f"Largest 1D-kernel deviation = {kernel_error:.1e} nm^-1/2")
print(f"Random starts with E < 0: {tested}")
print(f"Largest energy change among them = {largest_change:.3e} eV")
print(f"Spread of H-E0, 128 and 256 points: {spread_plain[0]:.2f}, "
      f"{spread_plain[1]:.2f}")
print(f"Preconditioned spread, 128 and 256 points: {spread_pre[0]:.5f}, "
      f"{spread_pre[1]:.5f}")
print(f"Best fixed-step plain gradient factor, 256 points: {plain_rate:.5f}")
print(f"Barrier height = {barrier:.1f} eV at x = {barrier_x:.1f} nm")
print(f"Ground energy with barrier = {E_bar:.6f} eV")
print(f"Ground energy of inverted potential = {E_inverted:.6f} eV")
print(f"Most negative mu with barrier = {mu_min:.5f}")
print(f"Observed growth of deviation per step = {growth:.5f}")
print(f"Shift c = {c:.1f} eV: energy after 250 steps = {cured[-1]:.6f} eV")
print("OK")
```

Running it gives:

```
hbar^2/2m = 0.0380998 eV nm^2
Well depth V0 = 10.0 eV, length a = 0.2 nm
Box = 6.0 nm, points = 256, spacing = 0.02344 nm
Strength lam(lam+1) = 10.49874, lam = 2.77853
Closed-form ground energy = -7.35346580 eV
Same in joule = -1.178155e-18 J
Closed-form first excited energy = -3.012893 eV
Start Gaussian: width 0.2 nm, centre 0.1 nm
Start Rayleigh quotient = -6.02261819 eV
Start kappa = 12.57278 1/nm
Step 1 <psi'|psi'> = 1.06532429
Step 1 <psi'|V|psi'-psi> = -1.12886521 eV
Step 1 energy change = -1.05964467 eV
Step 1 new energy = -7.08226286 eV
Iteration, energy (eV), energy error (eV):
   0  -6.02261819  1.331e+00
   1  -7.08226286  2.712e-01
   2  -7.29107233  6.239e-02
   3  -7.33685951  1.661e-02
   4  -7.34853862  4.927e-03
   5  -7.35190464  1.561e-03
   6  -7.35295383  5.120e-04
   8  -7.35340844  5.736e-05
  10  -7.35345927  6.531e-06
  15  -7.35346577  2.882e-08
Error factors mu_0..mu_4 = 1.00000, 0.58146, 0.38021, 0.26803, 0.19912
Energy-error ratio, displaced start, steps 14-15: 0.33809
mu_1 squared = 0.33810
Energy-error ratio, centred start, steps 7-8: 0.14460
mu_2 squared = 0.14456
Largest mu at first excited state = 2.12453
Arbitrary E = -3.0 eV gives E' = -6.91386422 eV
Largest energy-update deviation = 4.4e-15 eV
Largest gradient-step deviation = 7.7e-09 nm^-1/2
Largest 1D-kernel deviation = 2.2e-16 nm^-1/2
Random starts with E < 0: 379
Largest energy change among them = -1.321e-01 eV
Spread of H-E0, 128 and 256 points: 40.50, 158.29
Preconditioned spread, 128 and 256 points: 2.38926, 2.38926
Best fixed-step plain gradient factor, 256 points: 0.98744
Barrier height = 30.0 eV at x = 1.0 nm
Ground energy with barrier = -7.344986 eV
Ground energy of inverted potential = -25.107274 eV
Most negative mu with barrier = -3.00267
Observed growth of deviation per step = 3.00265
Shift c = 30.0 eV: energy after 250 steps = -7.344986 eV
OK
```
